# Carriers pumped per cycle by a single two-state trap: a program that tests the result

```python
"""Charge pumping through one two-state trap.

Result under test: in the periodic steady state the mean number of electrons
carried from channel to substrate per cycle is
    N = (1 - exp(-a)) (1 - exp(-b)) / (1 - exp(-(a + b))),
a = (electron phase duration) / (electron capture time),
b = (hole phase duration) / (hole capture time).
For a = b = 1 this is tanh(1/2), about 0.46.
Times are in microseconds unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

q, hbar, m0 = const.e, const.hbar, const.m_e


def transfer(a, b):
    """Derived mean number of carriers per cycle."""
    return np.expm1(-a) * np.expm1(-b) / (-np.expm1(-(a + b)))


def integrate_cycles(segments, cycles=14):
    """Integrate the trap kinetics from an empty trap.

    Each segment is (duration, function of local time), the function giving
    electron capture, electron emission, hole capture, hole emission rates.
    Returns electrons and holes taken up in the last cycle, final occupation.
    """
    occupation = 0.0
    for _ in range(cycles):
        electrons = holes = 0.0
        for duration, rates in segments:
            def slope(t, y):
                cn, en, cp, ep = rates(t)
                electron_flux = cn * (1 - y[0]) - en * y[0]
                hole_flux = cp * y[0] - ep * (1 - y[0])
                return [electron_flux - hole_flux, electron_flux, hole_flux]
            sol = solve_ivp(slope, (0, duration), [occupation, 0, 0],
                            rtol=1e-9, atol=1e-11)
            occupation = sol.y[0, -1]
            electrons += sol.y[1, -1]
            holes += sol.y[2, -1]
    return electrons, holes, occupation


# --- rate equation against the formula, unequal and equal phases
for a, b in [(1.0, 1.0), (0.7, 2.1), (3.0, 0.6)]:
    flat = [(a, lambda t: (1, 0, 0, 0)), (b, lambda t: (0, 0, 1, 0))]
    electrons, holes, f_end = integrate_cycles(flat)
    assert abs(electrons - transfer(a, b)) < 1e-6
    assert abs(holes - transfer(a, b)) < 1e-6
    f_top = -np.expm1(-a) / -np.expm1(-(a + b))
    assert abs(f_end - f_top * np.exp(-b)) < 1e-6
    if a == b:
        assert abs(electrons - np.tanh(a / 2)) < 1e-6

# --- geometric approach to the steady state
flat = [(1.0, lambda t: (1, 0, 0, 0)), (1.0, lambda t: (0, 0, 1, 0))]
f_steady = integrate_cycles(flat)[2]
gap1 = f_steady - integrate_cycles(flat, 1)[2]
gap2 = f_steady - integrate_cycles(flat, 2)[2]
memory = gap2 / gap1
assert abs(memory - np.exp(-2)) < 1e-5

# --- emission back to the band of each phase, made strong on purpose
cn, en, cp, ep, t1, t2 = 1.0, 0.3, 0.8, 0.2, 1.1, 0.9
leaky = [(t1, lambda t: (cn, en, 0, 0)), (t2, lambda t: (0, 0, cp, ep))]
electrons, holes, _ = integrate_cycles(leaky)
contrast = cn / (cn + en) - ep / (cp + ep)
leaky_formula = contrast * transfer((cn + en) * t1, (cp + ep) * t2)
assert abs(electrons - leaky_formula) < 1e-6
assert abs(holes - leaky_formula) < 1e-6

# --- random simulation of individual traps, all empty at the start
rng = np.random.default_rng(7)
traps, cycles, kept = 40000, 15, 5
filled = np.zeros(traps, dtype=bool)
electron_counts, hole_counts = [], []
for _ in range(cycles):
    caught = ~filled & (rng.exponential(1.0, traps) < 1.0)
    filled = filled | caught
    emptied = filled & (rng.exponential(1.0, traps) < 1.0)
    filled = filled & ~emptied
    electron_counts.append(caught.mean())
    hole_counts.append(emptied.mean())
simulated = np.mean(electron_counts[-kept:])
simulated_holes = np.mean(hole_counts[-kept:])
first_capture = 1 - np.exp(-1)
first_transfer = first_capture**2
# tolerances are about five standard errors of the sampled means
assert abs(simulated - transfer(1, 1)) < 0.006
assert abs(simulated_holes - transfer(1, 1)) < 0.006
assert abs(electron_counts[0] - first_capture) < 0.012
assert abs(hole_counts[0] - first_transfer) < 0.012

# --- example: values chosen to illustrate a small Si/SiO2 transistor
temperature = 300.0                       # K
kT = const.k * temperature / q            # eV
sheet_density = 2e12                      # cm^-2, electrons or holes
depletion_density = 1e12                  # cm^-2
layer_nm, oxide_nm, side_nm = 2.0, 5.0, 100.0
speed = 1e7                               # cm/s
sigma_n, sigma_p = 1e-20, 5e-21           # cm^2, effective
sigma_interface = 1e-15                   # cm^2, trap right at interface
density = sheet_density / (layer_nm * 1e-7)
tau_n = 1e6 / (sigma_n * speed * density)
tau_p = 1e6 / (sigma_p * speed * density)
period = tau_n + tau_p
n_cycle = transfer(1.0, 1.0)
f_high = -np.expm1(-1.0) / -np.expm1(-2.0)
f_low = f_high * np.exp(-1.0)
to_fA = q / 1e-6 * 1e15                   # one electron per microsecond
current = n_cycle / period * to_fA
full_current = to_fA / period

# --- short-cycle limit from time-averaged kinetics
duty = tau_n / period
k_fill, k_empty = duty / tau_n, (1 - duty) / tau_p
limit_rate = k_fill * k_empty / (k_fill + k_empty)
short = 1e-3                              # microseconds
short_rate = transfer(duty * short / tau_n,
                      (1 - duty) * short / tau_p) / short
assert abs(short_rate / limit_rate - 1) < 1e-5
limit_current = limit_rate * to_fA

# --- gate edges: each rate ramps linearly in its own half of an edge


def edge_segments(edge):
    h = edge / 2
    return [(h, lambda t: (t / h / tau_n, 0, 0, 0)),
            (tau_n, lambda t: (1 / tau_n, 0, 0, 0)),
            (h, lambda t: ((1 - t / h) / tau_n, 0, 0, 0)),
            (h, lambda t: (0, 0, t / h / tau_p, 0)),
            (tau_p, lambda t: (0, 0, 1 / tau_p, 0)),
            (h, lambda t: (0, 0, (1 - t / h) / tau_p, 0))]


def edge_transfer(edge):
    return transfer(1 + edge / (2 * tau_n), 1 + edge / (2 * tau_p))


assert abs(integrate_cycles(edge_segments(0.4))[0]
           - edge_transfer(0.4)) < 1e-6
edge = 0.01
n_edge = edge_transfer(edge)
edge_current = n_edge / (period + 2 * edge) * to_fA

# --- emission, with Fermi statistics in a single two-dimensional subband


def fermi_above_subband(mass, valleys):
    """Fermi level relative to a subband holding all carriers, eV."""
    states = valleys * mass * m0 / (np.pi * hbar**2) * kT * q * 1e-4
    return kT * np.log(np.expm1(sheet_density / states))


trap_depth_eV = 0.56
fermi_n = fermi_above_subband(0.19, 2)
fermi_p = fermi_above_subband(0.5, 1)
# the Fermi level must reproduce the sheet density by direct integration
dos = 2 * 0.19 * m0 / (np.pi * hbar**2) * q * 1e-4
counted = quad(lambda e: dos / (1 + np.exp((e - fermi_n) / kT)),
               0, 40 * kT)[0]
assert abs(counted / sheet_density - 1) < 1e-6
back_n = np.exp(-(trap_depth_eV + fermi_n) / kT)
back_p = np.exp(-(trap_depth_eV + fermi_p) / kT)
edge_emission = edge * (back_n / tau_n + back_p / tau_p)

# --- mass anisotropy, temperature, trap depth
mass_factor = np.sqrt(0.26 / 0.19)        # ratio of thermal speeds
n_mass = transfer(mass_factor, 1.0)
activation = 0.2                          # eV, rough
warm = np.exp(activation * q / const.k
              * (1 / temperature - 1 / (temperature + 10)))
n_warm = transfer(warm, warm)
barrier, oxide_mass = 3.1, 0.42           # eV, electron masses
decay = 2 * np.sqrt(2 * oxide_mass * m0 * barrier * q) / hbar * 1e-9
distance = np.log(sigma_interface / sigma_n) / decay
deeper = np.exp(-decay * 0.05)
n_deeper = transfer(deeper, deeper)

# --- oxide field and tunnelling
field = (q * (sheet_density + depletion_density) * 1e4
         / (3.9 * const.epsilon_0))       # V/m
drop = field * oxide_nm * 1e-9            # V
assert drop < barrier
wkb = (4 * np.sqrt(2 * oxide_mass * m0 * q) / (3 * hbar * field)
       * (barrier**1.5 - (barrier - drop)**1.5))
wkb_quad = quad(lambda x: 2e-9 / hbar * np.sqrt(
    2 * oxide_mass * m0 * q * (barrier - field * x * 1e-9)),
    0, oxide_nm)[0]
assert abs(wkb / wkb_quad - 1) < 1e-7
carriers = sheet_density * (side_nm * 1e-7)**2
attempts = speed / (2 * layer_nm * 1e-7)  # per second
leak = carriers * attempts * np.exp(-wkb) * tau_n * 1e-6
gate_exchange = np.exp(-decay * (oxide_nm - 2 * distance))
mobility = 200.0                          # cm^2/Vs
transit_ns = (side_nm * 1e-7)**2 / (4 * mobility * kT) * 1e9

print(f"carriers per cycle, a=b=1: {n_cycle:.4f}")
print(f"same from rate equation: {integrate_cycles(flat)[0]:.4f}")
print(f"same from random simulation: {simulated:.3f}")
print(f"occupation after electron phase: {f_high:.4f}")
print(f"occupation after hole phase: {f_low:.4f}")
print(f"memory factor per cycle: {memory:.4f}")
print(f"first-cycle electron capture, empty start: {first_capture:.4f}")
print(f"first-cycle completed transfer: {first_transfer:.4f}")
for x in (0.5, 2.0, 5.0):
    print(f"carriers per cycle, a=b={x}: {transfer(x, x):.4f}")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"sheet density: {sheet_density:.1e} cm^-2")
print(f"depletion density: {depletion_density:.1e} cm^-2")
print(f"layer, oxide, gate side: {layer_nm}, {oxide_nm}, {side_nm} nm")
print(f"volume density: {density:.1e} cm^-3; speed: {speed:.0e} cm/s")
print(f"cross-sections n, p: {sigma_n:.0e}, {sigma_p:.0e} cm^2")
print(f"capture times n, p: {tau_n:.3f}, {tau_p:.3f} us")
print(f"period: {period:.3f} us; frequency: {1e3 / period:.1f} kHz")
print(f"pumped current: {current:.2f} fA")
print(f"current at one carrier per cycle: {full_current:.2f} fA")
print(f"short-cycle limit, same duty: {limit_current:.2f} fA")
print(f"edge time: {1e3 * edge:.0f} ns; carriers with edges: {n_edge:.4f}")
print(f"current with edges: {edge_current:.2f} fA")
print(f"assumed trap depth from either subband: {trap_depth_eV} eV")
print(f"Fermi level from a sole subband n, p: {fermi_n:.4f}, {fermi_p:.4f} eV")
print(f"emission/capture ratio n, p: {back_n:.1e}, {back_p:.1e}")
print(f"emission probability in one edge, estimate: {edge_emission:.1e}")
print(f"speed ratio, masses 0.19 and 0.26: {mass_factor:.3f}")
print(f"carriers per cycle with that ratio: {n_mass:.4f}")
print(f"activation energy: {activation} eV")
print(f"capture speed-up for +10 K: {warm:.3f}")
print(f"carriers per cycle at +10 K: {n_warm:.4f}")
print(f"barrier: {barrier} eV; oxide mass: {oxide_mass} m0")
print(f"interface cross-section: {sigma_interface:.0e} cm^2")
print(f"tunnelling decay: {decay:.2f} per nm")
print(f"trap distance if tunnelling alone cuts capture: {distance:.2f} nm")
print(f"capture-rate factor, 0.05 nm deeper: {deeper:.3f}")
print(f"carriers per cycle, 0.05 nm deeper, same factor for holes: {n_deeper:.4f}")
print(f"oxide field: {field * 1e-8:.2f} MV/cm; drop: {drop:.2f} V")
print(f"field / rough 10 MV/cm breakdown: {field / 1e9:.2f}")
print(f"carriers in channel: {carriers:.0f}")
print(f"gate tunnelling exponent: {wkb:.1f}")
print(f"carriers leaked to gate per electron phase: {leak:.1e}")
print(f"trap-gate / trap-channel exchange: {gate_exchange:.1e}")
print(f"mobility: {mobility:.0f} cm2/Vs; transit: {transit_ns:.4f} ns")
print("every check passed")
```

Running it gives:

```
carriers per cycle, a=b=1: 0.4621
same from rate equation: 0.4621
same from random simulation: 0.462
occupation after electron phase: 0.7311
occupation after hole phase: 0.2689
memory factor per cycle: 0.1353
first-cycle electron capture, empty start: 0.6321
first-cycle completed transfer: 0.3996
carriers per cycle, a=b=0.5: 0.2449
carriers per cycle, a=b=2.0: 0.7616
carriers per cycle, a=b=5.0: 0.9866
temperature: 300 K; kT: 0.02585 eV
sheet density: 2.0e+12 cm^-2
depletion density: 1.0e+12 cm^-2
layer, oxide, gate side: 2.0, 5.0, 100.0 nm
volume density: 1.0e+19 cm^-3; speed: 1e+07 cm/s
cross-sections n, p: 1e-20, 5e-21 cm^2
capture times n, p: 1.000, 2.000 us
period: 3.000 us; frequency: 333.3 kHz
pumped current: 24.68 fA
current at one carrier per cycle: 53.41 fA
short-cycle limit, same duty: 26.70 fA
edge time: 10 ns; carriers with edges: 0.4636
current with edges: 24.59 fA
assumed trap depth from either subband: 0.56 eV
Fermi level from a sole subband n, p: -0.0120, -0.0207 eV
emission/capture ratio n, p: 6.2e-10, 8.7e-10
emission probability in one edge, estimate: 1.1e-11
speed ratio, masses 0.19 and 0.26: 1.170
carriers per cycle with that ratio: 0.4921
activation energy: 0.2 eV
capture speed-up for +10 K: 1.283
carriers per cycle at +10 K: 0.5661
barrier: 3.1 eV; oxide mass: 0.42 m0
interface cross-section: 1e-15 cm^2
tunnelling decay: 11.69 per nm
trap distance if tunnelling alone cuts capture: 0.98 nm
capture-rate factor, 0.05 nm deeper: 0.557
carriers per cycle, 0.05 nm deeper, same factor for holes: 0.2717
oxide field: 1.39 MV/cm; drop: 0.70 V
field / rough 10 MV/cm breakdown: 0.14
carriers in channel: 200
gate tunnelling exponent: 55.0
carriers leaked to gate per electron phase: 6.2e-15
trap-gate / trap-channel exchange: 4.1e-16
mobility: 200 cm2/Vs; transit: 0.0048 ns
every check passed
```
